# Damped Oscillation and Valley Ahead of a Retracting Solid Film Edge: verification in Python

```python
"""
Result under test: ahead of a solid film edge that retracts at speed V by
surface diffusion (h_t = -B h_xxxx), the film thickness is a damped oscillation
  h - h0 = Re[C exp(k y)],  k = (-1 +- i sqrt(3))/(2 ell),  ell = (B/V)^(1/3),
so that a valley lies beyond the rim.
Symbols: h thickness, h0 far thickness, y distance from the moving edge,
B surface-diffusion coefficient, s edge displacement, m contact slope.
Scaled units: length h0/m, height h0, time (h0/m)^4/B.
In these units the late front is u = h - 1 = ell*f0(y/ell) + f1(y/ell) + ...
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.special import gamma as gamma_function

ROOT3 = np.sqrt(3.0)
K = np.exp(2j * np.pi / 3)
C = -2j / ROOT3


def f0(eta):
    return np.real(C * np.exp(K * eta))


def f1(eta):
    poly = C * K * eta**2 / 12 - C * eta / 2 - 1 + 1j / ROOT3
    return np.real(poly * np.exp(K * eta))


def to_bands(matrix, n):
    bands = np.zeros((5, n))
    for k in range(-2, 3):
        d = matrix.diagonal(k)
        start = max(k, 0)
        bands[2 - k, start:start + len(d)] = d
    return bands


def retract(dy, n, growth, t_end, t_mark):
    """Moving-edge problem with h=0, h'=1, h'''=0 at y=0, without any steady
    assumption. Finite volumes conserve mass; the speed enforces h=0."""
    div = (diags([-1.0, 1.0], [0, 1], shape=(n, n + 1)) / dy).tocsr()
    grad = (diags([1.0, -1.0], [0, -1], shape=(n + 1, n)) / dy).tolil()
    mean = diags([0.5, 0.5], [0, -1], shape=(n + 1, n)).tolil()
    for face_matrix in (grad, mean):
        face_matrix[0, 0] = 0.0
        face_matrix[n, n - 1] = 0.0
    curv = diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(n, n)).tolil()
    curv[0, 0] = -1.0
    curv = curv.tocsr() / dy**2
    slope_source = np.zeros(n)
    slope_source[0] = -1.0 / dy
    fourth = (div @ grad.tocsr() @ curv).tocsr()
    fourth_source = div @ (grad.tocsr() @ slope_source)
    first = (div @ mean.tocsr()).tocsr()
    edge_source = np.zeros(n)
    edge_source[0] = 1.0 / dy
    bands4, bands1 = to_bands(fourth, n), to_bands(first, n)
    identity = np.zeros((5, n))
    identity[2] = 1.0
    # initial wedge min(y,1), averaged over each cell
    faces = dy * np.arange(n + 1)
    primitive = np.where(faces < 1, faces**2 / 2, faces - 0.5)
    u = np.diff(primitive) / dy - 1.0
    t = s = speed = 0.0
    times, shifts, speeds, profiles = [], [], [], []
    while t < t_end:
        dt = growth * (t + 0.01)
        new_t = t + dt
        if t < t_mark <= t + 1.5 * dt:
            new_t = t_mark
            dt = new_t - t
        transport = first @ u
        rhs = np.column_stack((u - dt * fourth_source - dt * speed * transport,
                               dt * (transport + edge_source)))
        sol = solve_banded((2, 2), identity + dt * (bands4 - speed * bands1),
                           rhs, check_finite=False)
        # cell averages compatible with h(0)=0 and h'(0)=1
        edge = (7 * sol[0] - sol[1]) / 6
        speed = (dy / 3 - 1 - edge[0]) / edge[1]
        u = sol[:, 0] + speed * sol[:, 1]
        t = new_t
        s += speed * dt
        times.append(t)
        shifts.append(s)
        speeds.append(speed)
        profiles.append(u)
    return np.array(times), np.array(shifts), np.array(speeds), profiles


def valley(u, dy):
    """Depth below the flat film, position, and curvature of the valley."""
    top = int(np.argmax(u))
    i = top + int(np.argmin(u[top:]))
    i = min(max(i, 1), len(u) - 2)
    left, mid, right = u[i - 1:i + 2]
    bend = right - 2 * mid + left
    offset = 0.5 * (left - right) / bend if bend > 0 else 0.0
    return -mid, (i + 0.5 + offset) * dy, bend / dy**2


def pinch(times, shifts, speeds, profiles, dy):
    depth = np.array([valley(u, dy)[0] for u in profiles])
    j = int(np.flatnonzero((times > 100) & (depth >= 1))[0])
    w = (1 - depth[j - 1]) / (depth[j] - depth[j - 1])
    return [a[j - 1] + w * (a[j] - a[j - 1]) for a in (times, shifts, speeds)]


# ---- example inputs: round values, rough regime of clean copper on a liner
h0 = 10.0                 # nm
angle = np.radians(30.0)
temperature = 673.0       # K
anneal = 3600.0           # s
diffusivity = 1.0e6       # nm^2/s
surface_energy = 1.7      # J/m^2
atom_volume = 0.012       # nm^3
hamaker = 1.0             # eV
boundary_ratio = 1.0 / 3  # grain-boundary energy / surface energy
m = np.tan(angle)
kT = const.k * temperature / const.e
gamma_eV = surface_energy * 1e-18 / const.e
site_density = atom_volume ** (-2 / 3)
B = diffusivity * gamma_eV * atom_volume**2 * site_density / kT
unit = h0 / m
unit_time = unit**4 / B
t_example = anneal / unit_time

# ---- decaying modes for a retracting and for an advancing edge
retracting = np.roots([1, 0, 0, -1])
advancing = np.roots([1, 0, 0, 1])
tail = retracting[retracting.real < 0]
calm = advancing[advancing.real < 0]
assert len(tail) == 2 and np.allclose(sorted(tail.imag), [-ROOT3/2, ROOT3/2])
assert np.allclose(tail.real, -0.5)
assert len(calm) == 1 and abs(calm[0].imag) < 1e-12

# ---- time-dependent front on two grids
dy = 0.3
times, shifts, speeds, profiles = retract(dy, 2000, 0.005, 4.5e7, t_example)
coarse = retract(2 * dy, 1000, 0.01, 1.0e6, t_example)
assert abs(np.sum(profiles[-1]) * dy - (shifts[-1] - 0.5)) < 1e-3 * shifts[-1]

eta_rim, eta_valley = 2 * np.pi / (3 * ROOT3), 8 * np.pi / (3 * ROOT3)
depth_factor = np.exp(-4 * np.pi / (3 * ROOT3))
rim_factor = np.exp(-np.pi / (3 * ROOT3))
depth_offset = f1(eta_valley)
assert abs(quad(f0, 0, 60, limit=200)[0] - 1) < 1e-7
area1 = quad(f1, 0, 80, limit=200)[0]
assert abs(area1 + 5 / 3) < 1e-6

y = (np.arange(2000) + 0.5) * dy
late = {}
for target in (20.0, 40.0):
    j = int(np.flatnonzero((times > 100) & (speeds < target**-3))[0])
    ell = speeds[j] ** (-1 / 3)
    u = profiles[j]
    depth, place, _ = valley(u, dy)
    top = int(np.argmax(u))
    cross = top + np.flatnonzero(u[top:-1] * u[top + 1:] < 0)[:2]
    zeros = y[cross] - u[cross] * dy / (u[cross + 1] - u[cross])
    late[target] = dict(
        ell=ell, depth=depth, ratio=depth / u.max(),
        spacing=(zeros[1] - zeros[0]) / ell, shift=shifts[j],
        exponent=speeds[j] * times[j] / shifts[j],
        error=np.max(np.abs(u - ell * f0(y / ell) - f1(y / ell))))
a, b = late[20.0], late[40.0]
ideal_ratio, ideal_spacing = np.exp(-np.pi / ROOT3), 2 * np.pi / ROOT3
assert b["error"] < 0.12 and b["error"] < 0.75 * a["error"]
assert abs(b["spacing"] / ideal_spacing - 1) < 0.05
assert abs(b["ratio"] / ideal_ratio - 1) < 0.12
assert abs(b["ratio"] - ideal_ratio) < abs(a["ratio"] - ideal_ratio)
assert abs(b["depth"] - depth_factor * b["ell"] + depth_offset) < 0.06
assert abs(b["shift"] / b["ell"]**2 - 1 + 5 / (3 * b["ell"])) < 0.01
assert abs(b["exponent"] - 0.4) < 0.02

# ---- pinch-off and its grid dependence
t_pinch, s_pinch, v_pinch = pinch(times, shifts, speeds, profiles, dy)
t_coarse = pinch(*coarse, 2 * dy)[0]
ell_pinch = v_pinch ** (-1 / 3)
ell_pinch_formula = (1 + depth_offset) / depth_factor
assert abs(t_coarse / t_pinch - 1) < 0.03
# the formula omits a term of relative order 1/ell^2
assert abs(ell_pinch_formula / ell_pinch - 1) < 0.15

# ---- example time
j = int(np.argmin(np.abs(times - t_example)))
jc = int(np.argmin(np.abs(coarse[0] - t_example)))
ell = speeds[j] ** (-1 / 3)
depth, place, bend = valley(profiles[j], dy)
depth_coarse = valley(coarse[3][jc], 2 * dy)[0]
assert abs(depth_coarse / depth - 1) < 0.03
rate = (speeds[j + 20] - speeds[j - 20]) / (times[j + 20] - times[j - 20])
unsteady = ell * abs(rate) / speeds[j]**2
V_nm = speeds[j] * unit / unit_time
ell_nm = (B / V_nm) ** (1 / 3)
late_mask = times > 100
ell_low, ell_high = [np.interp(t_example * f, times[late_mask],
                               speeds[late_mask] ** (-1 / 3)) * unit
                     for f in (0.1, 10.0)]


# ---- full curvature: d(curvature)/d(arc) = u/ell^3, integrated from the tail
def full_front(amplitude):
    w = amplitude * C * np.exp(K * 11.5)
    start = [w.real, np.arctan((K * w).real), (K**2 * w).real]
    out = solve_ivp(lambda arc, q: [np.sin(q[1]), q[2], q[0]], (0, -16), start,
                    events=[lambda arc, q: q[0], lambda arc, q: q[1]],
                    rtol=1e-10, atol=1e-14)
    crossings, flats = out.y_events
    return crossings[3][1], -flats[1][0], flats[2][0]


small_angle, small_depth, small_rim = full_front(0.01)
assert abs(small_depth / np.tan(small_angle) / depth_factor - 1) < 2e-3
assert abs(small_rim / np.tan(small_angle) / rim_factor - 1) < 2e-3
amplitude = brentq(lambda q: full_front(q)[0] - angle, 0.2, 0.8)
_, steep_depth, steep_rim = full_front(amplitude)

# ---- other neglected effects
h_min = h0 * (1 - depth)
bend_nm = bend * h0 / unit**2
vdw = hamaker / (6*np.pi) * (h_min**-3 - h0**-3) / (gamma_eV * bend_nm)
integral = (quad(lambda p: -np.expm1(-p**4) / p**2, 0, 1)[0]
            + quad(lambda p: -np.expm1(-p**4) / p**2, 1, np.inf)[0])
groove = 2 / np.pi * integral
assert abs(groove - 1 / (np.sqrt(2) * gamma_function(1.25))) < 1e-7
groove_slope = np.tan(np.arcsin(boundary_ratio / 2))
groove_time = (h0 / (groove * groove_slope))**4 / B

print("GENERAL RESULTS (scaled units unless stated)")
print(f"decaying roots k*ell: {tail[0]:.4f}, {tail[1]:.4f}")
print(f"advancing edge, only decaying root: {calm[0].real:.4f}")
print(f"zero spacing / ell, theory: {ideal_spacing:.4f}")
print(f"successive extrema ratio, theory: {ideal_ratio:.4f}")
print(f"rim and valley positions / ell: {eta_rim:.4f}, {eta_valley:.4f}")
print(f"rim height / (m ell), leading: {rim_factor:.4f}")
print(f"valley depth / (m ell), leading: {depth_factor:.4f}")
print(f"valley depth reduction / h0, next order: {depth_offset:.4f}")
print(f"integral of f1: {area1:.5f}")
for q in (a, b):
    print(f"simulation at ell = {q['ell']:.2f} h0/m:")
    print(f"  zero spacing / ell {q['spacing']:.4f}")
    print(f"  valley/rim ratio {q['ratio']:.4f}")
    print(f"  valley depth / h0 {q['depth']:.4f}")
    print(f"  largest two-term profile error / h0 {q['error']:.4f}")
    print(f"  edge displacement {q['shift']:.1f} h0/m")
    print(f"  d ln s / d ln t {q['exponent']:.4f}")
print(f"pinch-off ell: simulation {ell_pinch:.2f} h0/m")
print(f"pinch-off ell: two-term formula {ell_pinch_formula:.2f} h0/m")
print(f"pinch-off displacement: {s_pinch:.1f} h0/m")
print(f"pinch-off time: {t_pinch:.4g} (h0/m)^4/B")
print(f"pinch-off time shift, coarse grid: {100*(t_coarse/t_pinch-1):.3f} %")
print("EXAMPLE")
print(f"h0 {h0:.1f} nm; contact angle {np.degrees(angle):.1f} deg; m {m:.4f}")
print(f"temperature {temperature:.0f} K; anneal {anneal:.0f} s")
print(f"D_s {diffusivity:.2e} nm^2/s; surface energy {surface_energy:.2f} J/m^2")
print(f"atom volume {atom_volume:.4f} nm^3; sites {site_density:.2f} nm^-2")
print(f"kT {kT:.5f} eV; B {B:.4e} nm^4/s")
print(f"length unit h0/m {unit:.3f} nm; time unit {unit_time:.4f} s")
print(f"edge speed {V_nm:.4f} nm/s; ell {ell_nm:.2f} nm")
print(f"edge displacement {shifts[j]*unit:.1f} nm")
print(f"rim height above flat film {profiles[j].max()*h0:.2f} nm")
print(f"valley distance from edge {place*unit:.1f} nm")
print(f"valley depth {depth*h0:.3f} nm; remaining film {h_min:.3f} nm")
print(f"leading valley depth {depth_factor*ell*h0:.3f} nm")
print(f"two-term valley depth {(depth_factor*ell-depth_offset)*h0:.3f} nm")
print(f"valley depth shift, coarse grid {100*(depth_coarse/depth-1):.3f} %")
print(f"pinch-off time (small slope, straight edge, no substrate force) {t_pinch*unit_time/3600:.2f} h")
print(f"pinch-off displacement (same assumptions) {s_pinch*unit/1000:.3f} um")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"unsteadiness ell |dV/dt| / V^2: {unsteady:.4f}")
print(f"full-slope/small-slope valley depth: {steep_depth/(m*depth_factor):.4f}")
print(f"full-slope/small-slope rim height: {steep_rim/(m*rim_factor):.4f}")
print(f"van der Waals/capillary pressure (A={hamaker:.1f} eV): {vdw:.4f}")
print(f"ell for D_s/10 and 10 D_s: {ell_low:.1f}, {ell_high:.1f} nm")
print(f"boundary/surface energy {boundary_ratio:.3f}; slope {groove_slope:.4f}")
print(f"groove factor {groove:.4f}; isolated-groove piercing time {groove_time:.1f} s")
print("done: every assertion held")
```

It prints:

```
GENERAL RESULTS (scaled units unless stated)
decaying roots k*ell: -0.5000+0.8660j, -0.5000-0.8660j
advancing edge, only decaying root: -1.0000
zero spacing / ell, theory: 3.6276
successive extrema ratio, theory: 0.1630
rim and valley positions / ell: 1.2092, 4.8368
rim height / (m ell), leading: 0.5463
valley depth / (m ell), leading: 0.0891
valley depth reduction / h0, next order: 0.3045
integral of f1: -1.66667
simulation at ell = 20.01 h0/m:
  zero spacing / ell 3.4686
  valley/rim ratio 0.1494
  valley depth / h0 1.5031
  largest two-term profile error / h0 0.0324
  edge displacement 366.5 h0/m
  d ln s / d ln t 0.4149
simulation at ell = 40.01 h0/m:
  zero spacing / ell 3.5441
  valley/rim ratio 0.1559
  valley depth / h0 3.2707
  largest two-term profile error / h0 0.0148
  edge displacement 1533.6 h0/m
  d ln s / d ln t 0.4073
pinch-off ell: simulation 14.26 h0/m
pinch-off ell: two-term formula 14.65 h0/m
pinch-off displacement: 178.9 h0/m
pinch-off time: 2.188e+05 (h0/m)^4/B
pinch-off time shift, coarse grid: 0.241 %
EXAMPLE
h0 10.0 nm; contact angle 30.0 deg; m 0.5774
temperature 673 K; anneal 3600 s
D_s 1.00e+06 nm^2/s; surface energy 1.70 J/m^2
atom volume 0.0120 nm^3; sites 19.08 nm^-2
kT 0.05799 eV; B 5.0264e+05 nm^4/s
length unit h0/m 17.321 nm; time unit 0.1791 s
edge speed 0.1355 nm/s; ell 154.78 nm
edge displacement 1115.1 nm
rim height above flat film 40.12 nm
valley distance from edge 724.1 nm
valley depth 5.437 nm; remaining film 4.563 nm
leading valley depth 7.959 nm
two-term valley depth 4.915 nm
valley depth shift, coarse grid -0.105 %
pinch-off time (small slope, straight edge, no substrate force) 10.88 h
pinch-off displacement (same assumptions) 3.099 um
NEGLECTED EFFECTS IN THE EXAMPLE
unsteadiness ell |dV/dt| / V^2: 0.1849
full-slope/small-slope valley depth: 0.8969
full-slope/small-slope rim height: 0.8957
van der Waals/capillary pressure (A=1.0 eV): 0.1682
ell for D_s/10 and 10 D_s: 99.3, 242.9 nm
boundary/surface energy 0.333; slope 0.1690
groove factor 0.7801; isolated-groove piercing time 65.8 s
done: every assertion held
```
